# Linear heat capacity of a glass from uniformly distributed two-level systems, part 2

At low temperature \(T\), a glass containing two-level systems (TLS) has a heat capacity nearly linear in \(T\). The question here is how far it departs from that law.

A TLS has two positions with energy difference \(\Delta\) (the asymmetry), mixed by a tunnelling energy \(\Delta_0\). In the basis of the two positions

\[
H=\tfrac12\left(\Delta\,\sigma_z+\Delta_0\,\sigma_x\right),
\]

with level splitting \(E=\sqrt{\Delta^2+\Delta_0^2}\). With \(x=E/k_BT\), one TLS contributes \(k_Bw(x)\) to the heat capacity, where

\[
w(x)=\frac{x^2e^x}{(e^x+1)^2},\qquad \int_0^\infty w\,dx=\frac{\pi^2}{6}.
\]

The maximum of \(w\) is at \(x=2.3994\). If there are no TLS below a smallest splitting \(x_0k_BT\) with \(x_0\ll1\), the integral loses about \(x_0^3/12\).

The linear law assumes independent TLS that all equilibrate during the measurement, with a constant density \(n_0\) per volume and per positive splitting, up to a top value \(E_{\max}\gg k_BT\). Heat capacities are per volume. The sum over splittings,

\[
C=\int_0^{E_{\max}}n_0\,k_B\,w\!\left(\frac{E}{k_BT}\right)dE ,
\]

then gives

\[
C=\frac{\pi^2}{6}\,n_0k_B^2T ,
\]

or \(C=aT\) with \(a=(\pi^2/6)n_0k_B^2\). Sound waves (phonons, with frequency \(\omega\) and wavevector \(q\)) add the Debye term \(C_{\rm ph}=bT^3\). The two terms are equal at \(T_\times=\sqrt{a/b}\).

The example is modelled on vitreous silica:

- \(n_0=10^{21}\) eV⁻¹ cm⁻³ and \(a=1.957\) μJ/(cm³ K²).
- The mass density is 2.2 g/cm³, and the longitudinal and transverse sound speeds are \(v_l=5.8\) km/s and \(v_t=3.8\) km/s.
- \(b=1.695\) μJ/(cm³ K⁴) and \(T_\times=1.07\) K.
- The assumed top is \(E_{\max}=1\) meV.
- At 0.1 K, \(k_BT=8.617\) μeV and \(n_0k_BT=8.62\times10^{15}\) cm⁻³, and the phonon term is 0.87 % of the TLS term.

### Slow systems: the distribution

The law assumed that every TLS equilibrates. In a glass the relaxation times are spread over many decades. The standard tunnelling model describes this as follows. Tunnelling through a barrier depends exponentially on the barrier, \(\Delta_0\propto e^{-\lambda}\), where \(\lambda\) measures its height and width. If \(\lambda\) and \(\Delta\) are uniformly distributed, then \(|d\lambda|=d\Delta_0/\Delta_0\), and the number of TLS per volume is

\[
P\,d\Delta\,\frac{d\Delta_0}{\Delta_0},\qquad \Delta>0,\ \Delta_0>0,
\]

with a constant \(P\). This is an assumption about disorder and is not derived here.

### Slow systems: the relaxation time

A strain \(e\) in the glass shifts the two positions against each other, which adds a term \(\gamma e\,\sigma_z\) to the Hamiltonian. The coupling energy \(\gamma\) is taken to be the same for all TLS. To find the transition element, write \(\Delta=E\cos\theta\) and \(\Delta_0=E\sin\theta\). The upper and lower eigenvectors of \(H\) are

\[
|+\rangle=\begin{pmatrix}\cos\frac\theta2\\ \sin\frac\theta2\end{pmatrix},\qquad
|-\rangle=\begin{pmatrix}-\sin\frac\theta2\\ \cos\frac\theta2\end{pmatrix},
\]

and therefore

\[
\langle-|\sigma_z|+\rangle=-2\sin\tfrac\theta2\cos\tfrac\theta2=-\sin\theta=-\frac{\Delta_0}{E}.
\]

To leading order in the coupling, a TLS relaxes by emitting or absorbing one phonon with \(\hbar\omega=E\), at a rate given by Fermi's golden rule. Four factors set its dependence on \(E\), \(\Delta_0\) and \(T\).

- The squared matrix element gives \((\Delta_0/E)^2\).
- The squared strain of one phonon is \(q^2\) times the squared displacement. The displacement part is proportional to \(1/\omega\), as for any oscillator, so the product is proportional to \(\omega\).
- The density of phonon modes is proportional to \(\omega^2\).
- Emission is proportional to \(N+1\) and absorption to \(N\), with \(N=1/(e^x-1)\). If \(p\) is the upper occupation, \(\dot p=-W_\downarrow p+W_\uparrow(1-p)\), so deviations from equilibrium decay at the rate \(W_\downarrow+W_\uparrow\). This is proportional to \(2N+1=(e^x+1)/(e^x-1)=\coth(x/2)\).

Together,

\[
\tau=\tau_{\min}\left(\frac E{\Delta_0}\right)^2,\qquad
\tau_{\min}=\tau_a\left(\frac{E_a}{E}\right)^3\tanh\frac{E}{2k_BT}.
\]

Here \(\tau_a\) is the low-temperature relaxation time of a symmetric TLS (\(\Delta=0\)) with splitting \(E_a\). At given \(E\) the symmetric TLS is the fastest, and weak tunnelling makes a TLS slow.

### Slow systems: the density seen in a time \(t\)

Let the measurement last a time \(t\), and count a TLS if \(\tau<t\). This means \(\Delta_0>rE\) with \(r=\sqrt{\tau_{\min}/t}\). At fixed \(\Delta_0\), \(\Delta=\sqrt{E^2-\Delta_0^2}\) and \(d\Delta=E\,dE/\sqrt{E^2-\Delta_0^2}\). The density in \(E\) is

\[
n(E,t)=P\int_{rE}^{E}\frac{d\Delta_0}{\Delta_0}\frac{E}{\sqrt{E^2-\Delta_0^2}}
=P\int_r^1\frac{ds}{s\sqrt{1-s^2}},\qquad s=\frac{\Delta_0}{E}.
\]

Substitute \(s=1/\cosh y\). Then \(ds=-(\sinh y/\cosh^2y)\,dy\) and \(\sqrt{1-s^2}=\tanh y\), and the integrand reduces to \(-dy\). With the limits in place,

\[
n(E,t)=P\,\text{arcosh}\sqrt{\frac t{\tau_{\min}}}\approx\frac P2\ln\frac{4t}{\tau_{\min}}\qquad(t\gg\tau_{\min}),
\]

where \(\text{arcosh}\,z=\ln(z+\sqrt{z^2-1})\approx\ln2z\) was used. Direct counting in the \((\Delta,\Delta_0)\) plane for \(r=0.05\) and \(r=0.3\) agreed with \(\text{arcosh}(1/r)\) to within one part in \(10^5\).

The density is therefore not a constant of the material. It depends on \(t\), and through \(\tau_{\min}\) on \(E\) and \(T\), but only logarithmically. The logarithm cannot grow without end: if there is a smallest tunnelling energy \(\Delta_{0,\min}\), the same integral stops there, and the density saturates near \(P\ln(2E/\Delta_{0,\min})\), which no longer depends on \(t\). The results below assume that this has not happened, that is \(\Delta_{0,\min}\ll rE\). In the example below, at 0.1 K and \(t=10\) s, a TLS with \(x=2.4\) has \(\tau_{\min}\approx1.5\) μs and \(r\approx3.9\times10^{-4}\), so \(rE\approx0.008\) μeV, about \(k_B\times0.1\) mK. A larger \(\Delta_{0,\min}\) removes the growth with measuring time and changes the temperature exponent.

### The corrected heat capacity

Insert this density into the sum over splittings:

\[
C=\frac P2k_B^2T\int_0^\infty w(x)\ln\frac{4t}{\tau_{\min}}\,dx=\frac{\pi^2}{12}Pk_B^2T\,L .
\]

Here \(L\) is the mean of the logarithm with weight \(w\), and the factor \(\pi^2/6\) is the total weight. Putting \(E=xk_BT\) into \(\tau_{\min}\) separates the dependences:

\[
L=\ln\frac{4t}{\tau_a}+3\ln\frac{k_BT}{E_a}+K,
\]

where \(K\) is the \(w\)-weighted mean of \(3\ln x-\ln\tanh(x/2)\), a pure number. Two consequences follow at once. At fixed \(t\), \(\ln C=\ln T+\ln L+\text{const}\), and \(dL/d\ln T=3\), so

\[
\frac{d\ln C}{d\ln T}=1+\frac3L .
\]

At fixed \(T\), a tenfold longer measurement adds \(\ln10\) to \(L\) and raises \(C\) by the fraction \(\ln10/L\).

The example takes \(\tau_a=2\) μs at \(E_a=0.02\) meV, a rough typical value, and \(t=10\) s. At 0.1 K the first term of \(L\) is \(\ln(2\times10^7)=16.81\), and the second is \(3\ln(8.617/20)=-2.53\). The computed total is \(L=17.62\), so \(K=3.34\). Hence

\[
1+\frac3{17.62}=1.170,\qquad \frac{\ln10}{17.62}=13.1\ \% .
\]

The full integral, with the inverse hyperbolic cosine and the condition \(\tau_{\min}<t\) kept, reproduces both numbers to within \(10^{-4}\).

The constant \(n_0\) of the simple law now has a definite meaning: it is the \(w\)-weighted mean of \(n(E,t)\) at the chosen temperature and time, \(n_0=PL/2\). For \(n_0=10^{21}\) eV⁻¹ cm⁻³ this requires \(P=2n_0/L=1.13\times10^{20}\) eV⁻¹ cm⁻³. The factor \(\pi^2/6\) remains, and what changes is the density that it multiplies.

Two approximations need a comment. At very small \(E\) even the symmetric TLS are too slow. There \(\tau_{\min}\approx\tau_aE_a^3/(2k_BTE^2)\), which reaches 10 s at \(E\approx0.01\) μeV, or \(x\approx10^{-3}\). By the rule \(x_0^3/12\) the loss is of order \(10^{-10}\).

The sharp criterion \(\tau<t\) replaces a smooth response \(1-e^{-t/\tau}\). For \(\tau\gg\tau_{\min}\) the distribution is uniform in \(\ln\tau\). With \(u=t/\tau\), the replacement changes \(L\) by

\[
\int_0^1\frac{1-e^{-u}}{u}du-\int_1^\infty\frac{e^{-u}}{u}du .
\]

The first integral is positive and below 1, because \(1-e^{-u}<u\). The second is positive and below \(e^{-1}\). The shift is a constant smaller than 1 in size, against \(L=17.6\). Its value is Euler's constant, 0.577. It raises \(L\) to 18.20, which turns the exponent 1.170 into \(1+3/18.20=1.165\) and the rise per decade 13.1 % into \(\ln10/18.20=12.7\) %. The last digit of these figures therefore depends on the criterion.

### How far the linear law can be carried

Let \(n_0\) be fixed at 0.1 K and the linear law be extended to 1 K, with \(t=10\) s throughout. In the tunnelling model \(L\) grows by \(3\ln10=6.9\), to 24.5. The TLS heat capacity at 1 K is then larger than the linear law predicts by the factor \(24.5/17.6=1.39\). The crossover with the phonons moves up as well. The condition \(bT^2=a\,L(T)/L(0.1\ \text K)\) is met near 1.3 K instead of 1.07 K. These figures use one-phonon relaxation and ignore the top cutoff. Other relaxation processes, which become faster on warming, would change them.

The phonons also steepen the total heat capacity. If \(R\) is the ratio of phonon to TLS terms and the latter is strictly linear, then

\[
\frac{d\ln(aT+bT^3)}{d\ln T}=\frac{aT+3bT^3}{aT+bT^3}=\frac{1+3R}{1+R}.
\]

At 0.1 K, with \(R=0.0087\), this is 1.017. If the TLS term has the local exponent 1.170 found above instead of 1, the same weighting gives \((1.170+3R)/(1+R)=1.186\) for the total. Most of the departure from 1 in the model thus comes from the slow TLS.

### Interactions

A TLS that couples to strain also produces strain. In static linear elasticity the strain around it is proportional to \(\gamma\) and inversely proportional to an elastic modulus of order \(\rho v_t^2\), where \(\rho\) is the mass density. The ratio \(\gamma/(\rho v_t^2)\) is a volume, while strain has no dimension. With the distance \(r\) as the one available length, the strain must be of order \(\gamma/(\rho v_t^2r^3)\). A second TLS at that distance feels the energy

\[
J\sim\frac{\gamma^2}{\rho v_t^2r^3}.
\]

For thermally active neighbours, \(1/r^3\sim n_0k_BT\), so

\[
\frac{J}{k_BT}\sim\frac{n_0\gamma^2}{\rho v_t^2}.
\]

For constant \(n_0\) the temperature cancels: on cooling, the active TLS move apart just fast enough for their coupling to shrink along with \(k_BT\). With \(n_0=PL/2\) a logarithmic dependence on \(T\) remains. With a rough \(\gamma=0.7\) eV the ratio is \(2.5\times10^{-3}\). At 0.1 K the typical distance is \((8.62\times10^{15})^{-1/3}\) cm, or 49 nm. Numerical factors and the dependence on direction are left out. In an isotropic solid, for shear or uniaxial couplings of strength \(\gamma\) with random orientations, these factors lower the typical coupling by a factor of ten or more, so the figure errs on the high side. It supports treating TLS at the typical distance as independent. Closer pairs are coupled more strongly, and their total effect on the heat capacity is not estimated here.

### Beside real vitreous silica

Measured heat capacities of vitreous silica well below 1 K are nearly linear in temperature, of the order of 1 μJ/(cm³ K) per kelvin, and somewhat steeper than linear, with an exponent roughly between 1.2 and 1.3. The coefficient used here is thus of the right size, largely because \(n_0\) was chosen in that range. The coefficient depends on the sample, including its content of hydroxyl impurities. The linear law assumes a density independent of energy and time, which the tunnelling model does not keep. In that model, at 0.1 K, this moves the exponent of the TLS term from 1 to 1.17 and raises its heat capacity by 13 % per decade of measuring time, as long as the smallest tunnelling energy lies well below \(k_B\times0.1\) mK. Part of the measured steepness may have another origin, such as a density \(P\) that itself rises with energy. Near 1 K there is a further difference: the measured cubic term exceeds the Debye value, by roughly a factor of two. Doubling \(b\) at fixed \(a\) would lower the crossover from 1.07 K to about 0.76 K. The sharp top at 1 meV is a device for sizing the cutoff error and not a known property of silica.

For an estimate at 0.1 K, \(C=(\pi^2/6)n_0k_B^2T\) can serve if \(n_0\) was determined near the same temperature and on a similar time scale. In this example the phonons then add about 1 %, and, if the density has not saturated at a smallest tunnelling energy, a tenfold mismatch in time costs about 13 %. The numerical output that follows lists the main inputs and results.

## Computed values

```
integral of w, quadrature: 1.64493407; pi^2/6: 1.64493407
each half of the entropy integral: 0.822467, 0.822467
peak of w at E/(kB T) = 2.3994, height 0.4392 kB
input n0 = 1.0e+21 /(eV cm^3) = 6.242e+45 /(J m^3)
input mass density = 2.2 g/cm^3
input sound speeds = 5.8 and 3.8 km/s
input top splitting = 1.0 meV
input temperature = 0.1 K
kB T = 8.617 ueV
splitting at peak of w = 20.68 ueV
n0 kB T = 8.617e+15 /cm^3
SiO2 units = 2.205e+22 /cm^3
active TLS per million SiO2 units = 0.391
TLS coefficient C/T = 1.9571 uJ/(cm^3 K^2)
TLS heat capacity at 0.1 K = 0.1957 uJ/(cm^3 K)
TLS entropy at 0.1 K = 0.1957 uJ/(cm^3 K)
phonon coefficient C/T^3 = 1.6950 uJ/(cm^3 K^4)
phonon heat capacity at 0.1 K = 0.00169 uJ/(cm^3 K)
phonon/TLS ratio at 0.1 K = 0.87 %
crossover temperature = 1.075 K
loss from top cutoff at 1 K = 0.089 %
loss from top cutoff at 2 K = 8.659 %
input measuring time = 10 s
input tau_a = 2.0 us at E_a = 0.02 meV
mean logarithm L at 0.1 K = 17.623
P matching n0 = 1.135e+20 /(eV cm^3)
local exponent of C in T = 1.1702
rise of C per decade of time = 13.07 %
input strain coupling gamma = 0.7 eV
interaction energy/(kB T), order = 2.5e-03
```
